# Transmission of sound and heat through a spring-like contact: verification in Python

```python
# RESULT UNDER TEST: two identical solids (impedance Z = density * speed) joined
# by a massless spring layer (stiffness K per area) transmit the energy fraction
#     T(omega) = 1 / (1 + (omega Z / 2K)^2)
# at normal incidence, so T = 1/2 at angular frequency omega_h = 2K/Z.
# omega: angular frequency; R: reflected energy fraction. SI units inside.
import numpy as np
from scipy.constants import hbar, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq


def spring_transmission(omega, Z, K):
    return 1 / (1 + (omega * Z / (2 * K))**2)


# ---- Newton's law in the time domain: a pulse crosses one contact spring ----
def pulse_experiment(density, speed, K):
    """Return a function omega -> (T, R) measured from recorded pulses."""
    n = 1500
    h = 0.02 * speed
    dt = 0.5 * h / speed
    side = np.arange(n + 1) * h
    x = np.concatenate([side - n * h, side])      # two surfaces at x = 0
    bonds = np.full(len(x) - 1, density * speed**2 / h)
    bonds[n] = K
    mass = np.full(len(x), density * h)
    mass[n] = mass[n + 1] = density * h / 2       # surface cells are half cells

    def shape(y):
        return np.exp(-0.5 * ((y + 15 * speed) / (0.4 * speed))**2)

    u, u_old = shape(x), shape(x + speed * dt)    # right-moving pulse
    left, right = n - 300, n + 1 + 300            # receivers
    times, rec_left, rec_right = [], [], []
    for step in range(int(32 / dt)):
        times.append(step * dt)
        rec_left.append(u[left])
        rec_right.append(u[right])
        tension = np.concatenate([[0.0], bonds * np.diff(u), [0.0]])
        u, u_old = 2 * u - u_old + dt**2 * np.diff(tension) / mass, u
    times = np.array(times)
    rec_left, rec_right = np.array(rec_left), np.array(rec_right)
    early = times < 16                            # incident pulse only

    def fractions(omega):
        wave = np.exp(1j * omega * times)
        incident = abs(np.sum((rec_left * wave)[early]))**2
        reflected = abs(np.sum((rec_left * wave)[~early]))**2
        return abs(np.sum(rec_right * wave))**2 / incident, reflected / incident
    return fractions


pulse_rows = []
for density_t, speed_t, K_t in [(1.0, 1.0, 1.0), (2.0, 1.5, 4.0)]:
    Z_t = density_t * speed_t
    measured = pulse_experiment(density_t, speed_t, K_t)
    for omega_t in (0.5, 1.0, 2.0, 4.0):
        T_t, R_t = measured(omega_t)
        # tolerance: grid error of order (omega h / c)^2
        assert abs(T_t - spring_transmission(omega_t, Z_t, K_t)) < 1e-3
        assert abs(T_t + R_t - 1) < 1e-3
    half_t = brentq(lambda w: measured(w)[0] - 0.5, 0.5, 4.5)
    assert abs(half_t / (2 * K_t / Z_t) - 1) < 1e-3
    pulse_rows.append((Z_t, K_t, half_t, 2 * K_t / Z_t))

# ---- Worked example: rough values, silicon-like solids, van der Waals contact ----
density, c_long, c_shear = 2300.0, 8400.0, 5800.0
K = 1.0e19                  # Pa/m, equal to 10 GPa/nm
K_tangential = K / 2
gap = 0.3e-9                # m
plane_spacing = 0.27e-9     # m
pull = 50e6                 # Pa
Z = density * c_long
omega_h = 2 * K / Z
freq_h = omega_h / (2 * np.pi)


def half_frequency(transmission):
    return brentq(lambda w: transmission(w) - 0.5, 0.5 * omega_h, 1.5 * omega_h)


# ---- Oblique incidence with conversion between longitudinal and shear waves ----
def oblique(angle, omega):
    """Energy fractions: reflected long., refl. shear, trans. long., trans. shear."""
    mu = density * c_shear**2
    lam = density * c_long**2 - 2 * mu
    kx = omega * np.sin(angle) / c_long
    kz_l = np.sqrt((omega / c_long)**2 - kx**2)
    kz_s = np.sqrt((omega / c_shear)**2 - kx**2)

    def wave(kz, shear):
        size = np.hypot(kx, kz)
        ex, ez = (-kz / size, kx / size) if shear else (kx / size, kz / size)
        s_xz = 1j * mu * (kz * ex + kx * ez)
        s_zz = 1j * (lam * (kx * ex + kz * ez) + 2 * mu * kz * ez)
        return ex, ez, s_xz, s_zz

    def left_column(w):     # contribution of a wave on the incident side
        return np.array([w[2] / K, w[3] / K, w[0], w[1]])

    def right_column(w):    # contribution of a wave on the far side
        return np.array([-w[2] / K, -w[3] / K,
                         w[2] / K_tangential - w[0], w[3] / K - w[1]])

    matrix = np.column_stack([left_column(wave(-kz_l, False)),
                              left_column(wave(-kz_s, True)),
                              right_column(wave(kz_l, False)),
                              right_column(wave(kz_s, True))])
    amp = np.linalg.solve(matrix, -left_column(wave(kz_l, False)))
    flux = np.array([c_long**2 * kz_l, c_shear**2 * kz_s] * 2)
    return abs(amp)**2 * flux / flux[0]


for degrees in (0, 30, 60):
    assert abs(oblique(np.radians(degrees), omega_h).sum() - 1) < 1e-9
assert abs(oblique(0.0, omega_h)[2] - 0.5) < 1e-9
oblique_T = {d: oblique(np.radians(d), omega_h)[2:] for d in (30, 60)}


# ---- Layer with mass: elastic film of given thickness and the same K ----
def film_transmission(omega, thickness):
    c_film = np.sqrt(K * thickness / density)
    Z_film = density * c_film
    phase = omega * thickness / c_film
    across = np.array([[np.cos(phase), np.sin(phase) / (omega * Z_film)],
                       [-omega * Z_film * np.sin(phase), np.cos(phase)]])
    u0, s0 = np.linalg.solve(across, np.array([1.0, 1j * omega * Z]))
    return 1 / abs((u0 + s0 / (1j * omega * Z)) / 2)**2


film_shift = half_frequency(lambda w: film_transmission(w, gap)) / omega_h - 1
thin_shift = half_frequency(lambda w: film_transmission(w, gap / 100)) / omega_h - 1
assert abs(thin_shift) < 1e-3 and abs(thin_shift) < abs(film_shift) / 20


# ---- Atomic planes: chain with one weak bond ----
def chain_transmission(omega):
    m = density * plane_spacing
    k_bulk = density * c_long**2 / plane_spacing
    k_weak = 1 / (1 / K + 1 / k_bulk)   # contact in series with one bulk spacing
    hop = np.exp(2j * np.arcsin(omega / 2 * np.sqrt(m / k_bulk)))
    diag = m * omega**2 - k_bulk - k_weak
    matrix = np.array([[diag + k_bulk * hop, k_weak],
                       [k_weak, diag + k_bulk * hop]])
    source = -np.array([diag + k_bulk / hop, k_weak])
    r_amp, t_amp = np.linalg.solve(matrix, source)
    assert abs(abs(r_amp)**2 + abs(t_amp)**2 - 1) < 1e-8
    return abs(t_amp)**2


chain_shift = half_frequency(chain_transmission) / omega_h - 1
assert abs(chain_shift) < 1e-3
omega_room = k_B * 300 / hbar
omega_top = 2 * c_long / plane_spacing
assert omega_room < omega_top
room_spring = spring_transmission(omega_room, Z, K)
room_chain = chain_transmission(omega_room)
assert room_spring < 0.01 and room_chain < 0.01


# ---- Contact under tension: attraction ~ d^-3, repulsion ~ d^-9 ----
def tension_at(stretch):                # stretch = gap / unloaded gap
    return K * gap / 6 * (stretch**-3 - stretch**-9)


def stiffness_at(stretch, e=1e-5):
    return (tension_at(stretch + e) - tension_at(stretch - e)) / (2 * e * gap)


assert abs(stiffness_at(1.0) / K - 1) < 1e-6
stretch_peak = 3**(1 / 6)
assert abs(stiffness_at(stretch_peak)) < 1e-6 * K
assert tension_at(stretch_peak) > pull
stretch = brentq(lambda s: tension_at(s) - pull, 1.0, stretch_peak)
K_pulled = stiffness_at(stretch)
hamaker = np.pi * K * gap**4            # attraction written as A/(6 pi d^3)

# ---- Thermal average: massless contact, longitudinal waves near normal only ----
theta = hbar * omega_h / k_B


def thermal_mean(temperature):
    def weight(x):
        return x**4 / (4 * np.sinh(x / 2)**2)
    top = quad(lambda x: weight(x) * spring_transmission(
        x * k_B * temperature / hbar, Z, K), 1e-9, 60,
        points=[theta / temperature, 5], limit=300)[0]
    return top / quad(weight, 1e-9, 60, points=[5], limit=300)[0]


# high-temperature law; tolerance covers the next order in theta/temperature
hot = 100 * theta
assert abs(thermal_mean(hot) / (5 / (4 * np.pi**2) * (theta / hot)**2) - 1) < 0.01

t_half = 1 / (1 - 1j * omega_h * Z / (2 * K))

print("Pulse test, dimensionless units:")
for Z_t, K_t, found, formula in pulse_rows:
    print(f"  Z={Z_t:.1f} K={K_t:.1f}: half at {found:.4f}, 2K/Z={formula:.4f}")
print(f"Density: {density:.0f} kg/m3")
print(f"Longitudinal speed: {c_long:.0f} m/s")
print(f"Contact stiffness K: {K / 1e18:.1f} GPa/nm")
print(f"Impedance Z: {Z / 1e6:.2f} MPa s/m")
print(f"Half-transmission angular frequency: {omega_h / 1e12:.3f} rad/ps")
print(f"Half-transmission frequency: {freq_h / 1e12:.4f} THz")
print(f"Wavelength there: {c_long / freq_h * 1e9:.1f} nm")
print(f"Phase lag there: {np.degrees(np.angle(t_half)):.1f} degrees")
for ratio in (0.1, 0.5, 1, 2, 10):
    value = spring_transmission(ratio * omega_h, Z, K)
    print(f"T at {ratio:g} omega_h: {value:.4f}")
print(f"Temperature hbar omega_h/k_B: {theta:.2f} K")
for temperature in (1, 10):
    print(f"Thermal mean of T at {temperature} K: {thermal_mean(temperature):.4f}")
print("Neglected effects:")
print(f"Film thickness (also unloaded gap): {gap * 1e9:.2f} nm")
print(f"Shift of omega_h by film mass: {100 * film_shift:.2f} %")
print(f"Same, film 100 times thinner: {100 * thin_shift:.3f} %")
print(f"Atomic plane spacing: {plane_spacing * 1e9:.2f} nm")
print(f"Shift of omega_h by atomic planes: {100 * chain_shift:.4f} %")
print(f"k_B T/hbar at 300 K: {omega_room / 1e12:.1f} rad/ps")
print(f"Highest chain frequency: {omega_top / 1e12:.1f} rad/ps")
print(f"T at k_B T/hbar, 300 K, spring formula: {room_spring:.2e}")
print(f"T at k_B T/hbar, 300 K, atomic chain: {room_chain:.2e}")
print(f"Shear speed: {c_shear:.0f} m/s")
print(f"Tangential stiffness: {K_tangential / 1e18:.1f} GPa/nm")
for degrees, (T_l, T_s) in oblique_T.items():
    print(f"{degrees} deg at omega_h: T long. {T_l:.3f}, shear {T_s:.3f}, "
          f"sum {T_l + T_s:.3f}")
print(f"Hamaker constant implied by K and gap: {hamaker * 1e19:.2f} e-19 J")
print(f"Tension applied: {pull / 1e6:.0f} MPa")
print(f"Greatest tension the contact bears: {tension_at(stretch_peak) / 1e6:.0f} MPa")
print(f"Opening under tension: {(stretch - 1) * gap * 1e12:.2f} pm")
print(f"Stiffness under tension: {K_pulled / 1e18:.2f} GPa/nm")
print(f"Half frequency under tension: {K_pulled / (np.pi * Z) / 1e12:.4f} THz")
print(f"Shift of omega_h by tension: {100 * (K_pulled / K - 1):.1f} %")
print("PASS")
```

Running it gives:

```
Pulse test, dimensionless units:
  Z=1.0 K=1.0: half at 2.0004, 2K/Z=2.0000
  Z=3.0 K=4.0: half at 2.6677, 2K/Z=2.6667
Density: 2300 kg/m3
Longitudinal speed: 8400 m/s
Contact stiffness K: 10.0 GPa/nm
Impedance Z: 19.32 MPa s/m
Half-transmission angular frequency: 1.035 rad/ps
Half-transmission frequency: 0.1648 THz
Wavelength there: 51.0 nm
Phase lag there: 45.0 degrees
T at 0.1 omega_h: 0.9901
T at 0.5 omega_h: 0.8000
T at 1 omega_h: 0.5000
T at 2 omega_h: 0.2000
T at 10 omega_h: 0.0099
Temperature hbar omega_h/k_B: 7.91 K
Thermal mean of T at 1 K: 0.7351
Thermal mean of T at 10 K: 0.0555
Neglected effects:
Film thickness (also unloaded gap): 0.30 nm
Shift of omega_h by film mass: 3.23 %
Same, film 100 times thinner: 0.031 %
Atomic plane spacing: 0.27 nm
Shift of omega_h by atomic planes: -0.0138 %
k_B T/hbar at 300 K: 39.3 rad/ps
Highest chain frequency: 62.2 rad/ps
T at k_B T/hbar, 300 K, spring formula: 6.94e-04
T at k_B T/hbar, 300 K, atomic chain: 4.18e-04
Shear speed: 5800 m/s
Tangential stiffness: 5.0 GPa/nm
30 deg at omega_h: T long. 0.470, shear 0.003, sum 0.473
60 deg at omega_h: T long. 0.584, shear 0.001, sum 0.584
Hamaker constant implied by K and gap: 2.54 e-19 J
Tension applied: 50 MPa
Greatest tension the contact bears: 192 MPa
Opening under tension: 5.64 pm
Stiffness under tension: 7.81 GPa/nm
Half frequency under tension: 0.1287 THz
Shift of omega_h by tension: -21.9 %
PASS
```
